# Intrinsic voltage gain of a subthreshold transistor and its drain-induced barrier lowering: a numerical check

```python
# RESULT UNDER TEST
# Intrinsic gain of a subthreshold transistor:
#   gain = gm/gds = 1/(dibl + n/(exp(vd/phi) - 1))  ->  1/dibl in saturation.
# phi = kT/q thermal voltage (V), n = ideality factor, vd = drain-source voltage,
# vg = gate-source voltage, dibl = -d(threshold)/d(vd) in V/V.
# Currents are computed by quadrature over carrier energy or over the channel,
# and differentiated numerically, independently of the gain formula.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

DIBL = 0.050          # V/V
N_IDEAL = 1.3
VD_BIAS = 0.5         # V
I_BIAS = 100e-9       # A
WIDTH = 1e-6          # m
nodes, weights = np.polynomial.legendre.leggauss(400)


def thermal_voltage(temp):
    return sc.k * temp / sc.e


def gain_formula(vd, temp, n):
    decay = np.exp(-vd / thermal_voltage(temp))
    return 1 / (DIBL + n * decay / (1 - decay))


def slopes(current, vd, step):
    """Central differences of current(vg, vd) at vg = 0."""
    gm = (current(step, vd) - current(-step, vd)) / (2 * step)
    gds = (current(0.0, vd + step) - current(0.0, vd - step)) / (2 * step)
    return gm, gds


def make_thermionic(temp, n, vd_ref):
    """One-mode current over a barrier 12 kT high at vg = 0, vd = vd_ref."""
    phi = thermal_voltage(temp)

    def current(vg, vd):
        height = 12 * phi - (vg + DIBL * (vd - vd_ref)) / n
        energy = height + phi * 30 * (nodes + 1)
        net = expit(-energy / phi) - expit(-(energy + vd) / phi)
        return 2 * sc.e**2 / sc.h * phi * 30 * np.sum(weights * net)
    return current


# --- gain from energy quadrature against the formula ---
worst = 0.0
saturated = []
for temp in (300.0, 77.0, 4.2):
    phi = thermal_voltage(temp)
    for n in (1.0, 1.3, 1.8):
        for vd in (2 * phi, 5 * phi, 9 * phi, VD_BIAS):
            current = make_thermionic(temp, n, vd)
            gm, gds = slopes(current, vd, 1e-3 * phi)
            worst = max(worst, abs(gm / gds / gain_formula(vd, temp, n) - 1))
            assert abs(gm / current(0.0, vd) * n * phi - 1) < 1e-4
            if vd == VD_BIAS:
                saturated.append(gm / gds)
assert worst < 1e-4
assert max(abs(np.array(saturated) * DIBL - 1)) < 1e-4


def drain_for_loss(loss, temp):
    return thermal_voltage(temp) * np.log(
        1 + N_IDEAL * (1 - loss) / (loss * DIBL))


for temp in (300.0, 77.0):
    for loss in (0.1, 0.01):
        vd = drain_for_loss(loss, temp)
        gm, gds = slopes(make_thermionic(temp, N_IDEAL, vd), vd,
                         1e-3 * thermal_voltage(temp))
        assert abs(gm / gds * DIBL - (1 - loss)) < 1e-4

# --- two-point constant-current DIBL reading, 300 K ---
V_LOW, V_HIGH = 0.05, 1.0
phi300 = thermal_voltage(300.0)
phi77 = thermal_voltage(77.0)
current = make_thermionic(300.0, N_IDEAL, VD_BIAS)
target = np.log(current(0.0, VD_BIAS))
gate_at = [brentq(lambda vg: np.log(current(vg, vd)) - target, -0.1, 0.1,
                  xtol=1e-13) for vd in (V_LOW, V_HIGH)]
two_point = (gate_at[0] - gate_at[1]) / (V_HIGH - V_LOW)
excess = N_IDEAL * phi300 * np.log(
    (1 - np.exp(-V_HIGH / phi300)) / (1 - np.exp(-V_LOW / phi300))
) / (V_HIGH - V_LOW)
assert abs(two_point - DIBL - excess) < 1e-5

# --- short-channel barrier: psi'' = (psi - psi_long)/lambda^2 (lengths in nm) ---
LAMBDA = 10.0
SOURCE_RISE = 0.40    # V, source potential above long-channel potential


def rise(x, source_rise, vd, length):
    return (source_rise * np.sinh((length - x) / LAMBDA)
            + (source_rise + vd) * np.sinh(x / LAMBDA)) / np.sinh(length / LAMBDA)


def lowest_rise(source_rise, vd, length):
    u = length / LAMBDA
    grow = (source_rise + vd - source_rise * np.exp(-u)) / (2 * np.sinh(u))
    fall = (source_rise * np.exp(u) - source_rise - vd) / (2 * np.sinh(u))
    return 2 * np.sqrt(grow * fall)


def log_diffusion(vg, vd, temp, length):
    """Log of drift-diffusion current, up to a bias-independent constant."""
    phi = thermal_voltage(temp)
    x = length * (nodes + 1) / 2
    psi = vg / N_IDEAL + rise(x, SOURCE_RISE - vg / N_IDEAL, vd, length)
    integral = np.sum(weights * np.exp(-psi / phi)) * length / 2
    return np.log(phi * (1 - np.exp(-vd / phi))) - np.log(integral)


def diffusion_gain(temp, length):
    gm, gds = slopes(lambda vg, vd: log_diffusion(vg, vd, temp, length),
                     VD_BIAS, 1e-4)
    return gm / gds


length = brentq(lambda s: 1 / diffusion_gain(300.0, s) - DIBL, 30.0, 100.0)
# finite-difference solution of the potential equation as a check
points = 2001
x_grid = np.linspace(0, length, points)
dx = x_grid[1]
bands = np.ones((3, points - 2))
bands[1] = -2 - (dx / LAMBDA)**2
rhs = np.zeros(points - 2)
rhs[0], rhs[-1] = -SOURCE_RISE, -(SOURCE_RISE + VD_BIAS)
solved = solve_banded((1, 1), bands, rhs)
assert np.max(abs(solved - rise(x_grid[1:-1], SOURCE_RISE, VD_BIAS, length))) < 1e-5
top_rise = lowest_rise(SOURCE_RISE, VD_BIAS, length)
assert abs(solved.min() - top_rise) < 1e-5

# reciprocal gain equals the gate shift that holds the current constant
# Both temperatures use the same potentials. At 77 K the current is then too small
# to measure; raising the gate to restore it changes the profile and raises the
# gain well above the value found here.
gain_dd = {}
for temp in (300.0, 77.0):
    gain_dd[temp] = diffusion_gain(temp, length)
    fixed = log_diffusion(0.0, VD_BIAS, temp, length)
    shift = [brentq(lambda vg: log_diffusion(vg, vd, temp, length) - fixed,
                    -0.05, 0.05, xtol=1e-13)
             for vd in (VD_BIAS - 0.01, VD_BIAS + 0.01)]
    assert abs((shift[0] - shift[1]) / 0.02 * gain_dd[temp] - 1) < 1e-3


def barrier_top(vg, vd):
    return vg / N_IDEAL + lowest_rise(SOURCE_RISE - vg / N_IDEAL, vd, length)


top_gate, top_drain = slopes(barrier_top, VD_BIAS, 1e-4)
top_dibl = top_drain / top_gate
assert abs(1 / gain_dd[77.0] - top_dibl) < abs(1 / gain_dd[300.0] - top_dibl)

# --- tunnelling through the barrier top ---
# transmission of an inverted parabola, energy eps in units of hbar*omega
eps, far = -0.3, 20.0
k_far = np.sqrt(far**2 + 2 * eps)
dk = far / k_far
start = k_far**-0.5
wave = solve_ivp(lambda x, y: [y[1], -(x * x + 2 * eps) * y[0]], (far, -far),
                 np.array([start, (1j * k_far - dk / (2 * k_far)) * start]),
                 method="DOP853", rtol=1e-9, atol=1e-11).y[:, -1]
incoming = 0.5 * (np.sqrt(k_far) * wave[0]
                  + (wave[1] - dk / (2 * k_far) * wave[0]) / (1j * np.sqrt(k_far)))
# the matching to travelling waves at finite distance is good to about 1/far^2
assert abs(1 / abs(incoming)**2 / expit(2 * np.pi * eps) - 1) < 5e-3

MASS = 0.19 * sc.m_e  # rough transverse electron mass of silicon
omega = np.sqrt(sc.e * top_rise / (LAMBDA * 1e-9)**2 / MASS)
w_top = sc.hbar * omega / (2 * np.pi * sc.e)     # eV
crossover = w_top * sc.e / sc.k
w_log_slope = 0.5 * top_drain / top_rise          # 1/V
T_COLD = 4.2
phi_cold = thermal_voltage(T_COLD)
energy_grid = np.arange(-0.6, 0.3, 5e-5)


def make_cold(log_slope):
    def current(vg, vd):
        w = w_top * (1 + log_slope * (vd - VD_BIAS))
        height = 12 * w_top - (vg + DIBL * (vd - VD_BIAS)) / N_IDEAL
        net = expit(-energy_grid / phi_cold) - expit(-(energy_grid + vd) / phi_cold)
        return 2 * sc.e**2 / sc.h * 5e-5 * np.sum(
            expit((energy_grid - height) / w) * net)
    return current


cold = make_cold(0.0)
gm_cold, gds_cold = slopes(cold, VD_BIAS, 1e-5)
swing_cold = np.log(10) * cold(0.0, VD_BIAS) / gm_cold
gain_cold = gm_cold / gds_cold
assert phi_cold < w_top
assert abs(swing_cold / (N_IDEAL * w_top * np.log(10)) - 1) < 1e-2
assert abs(gain_cold * DIBL - 1) < 1e-3
# The barrier height here follows DIBL, but the slope of w comes from the barrier
# model, whose height coefficient top_dibl is smaller. The fall in gain below
# 1/DIBL is largely due to this mismatch, not to cooling.
gm_var, gds_var = slopes(make_cold(w_log_slope), VD_BIAS, 1e-5)
gain_cold_var = gm_var / gds_var

# --- other neglected effects, rough typical parameters ---
LEAK, LEAK_FOLD = 10e-12, 0.15   # A, V per e-fold of drain leakage
leak_conductance = LEAK / LEAK_FOLD
MOBILITY = 200e-4                # m2/Vs
OXIDE = 1.5e-9                   # m, equivalent SiO2 thickness
c_oxide = 3.9 * sc.epsilon_0 / OXIDE


def charge_ratio(temp):
    """Mobile-charge capacitance at the barrier top over oxide capacitance.

    An overestimate by about a factor of two: the source quasi-Fermi level is
    used at the barrier top, where the actual carrier density is about half
    of what that level gives.
    """
    phi = thermal_voltage(temp)
    x = length * (nodes + 1) / 2
    psi = rise(x, SOURCE_RISE, VD_BIAS, length)
    extent = np.sum(weights * np.exp(-(psi - top_rise) / phi)) * length / 2 * 1e-9
    charge = I_BIAS * extent / (WIDTH * MOBILITY * phi)
    return charge / phi / c_oxide


print(f"DIBL coefficient: {DIBL*1e3:.1f} mV/V; ideality n: {N_IDEAL:.2f}")
print(f"Drain current: {I_BIAS*1e9:.0f} nA; width: {WIDTH*1e6:.1f} um")
print(f"Drain voltage: {VD_BIAS:.2f} V")
print(f"Limiting gain 1/DIBL: {1/DIBL:.2f} = {20*np.log10(1/DIBL):.2f} dB")
for temp in (300.0, 77.0):
    phi = thermal_voltage(temp)
    gm = I_BIAS / (N_IDEAL * phi)
    gain = gain_formula(VD_BIAS, temp, N_IDEAL)
    print(f"[{temp:.0f} K] thermal voltage: {phi*1e3:.3f} mV")
    print(f"[{temp:.0f} K] gm: {gm*1e6:.3f} uS; gds: {gm/gain*1e6:.4f} uS")
    print(f"[{temp:.0f} K] gain at bias: {gain:.4f}")
    print(f"[{temp:.0f} K] gain at VDS = 0.1 V: {gain_formula(0.1, temp, N_IDEAL):.2f}")
    print(f"[{temp:.0f} K] VDS for 10% loss: {drain_for_loss(0.1, temp)*1e3:.1f} mV; "
          f"1% loss: {drain_for_loss(0.01, temp)*1e3:.1f} mV")
print(f"Largest relative gap, quadrature vs gain formula: {worst:.1e}")
print(f"Saturated gains, n = 1.0 to 1.8, 4.2 to 300 K: "
      f"{min(saturated):.4f} to {max(saturated):.4f}")
print(f"Two-point DIBL read at {V_LOW:.2f} V and {V_HIGH:.2f} V, 300 K: "
      f"{two_point*1e3:.2f} mV/V")
print(f"Excess over true DIBL: {excess*1e3:.2f} mV/V")
print(f"Gain if the two-point reading itself is 50 mV/V, for DIBL independent of drain voltage: {1/(DIBL-excess):.2f}")
print(f"Barrier model: decay length {LAMBDA:.1f} nm, source rise {SOURCE_RISE:.2f} V")
print(f"Channel length giving 50 mV/V at 300 K: {length:.1f} nm")
print(f"Barrier-top potential above long-channel value: {top_rise*1e3:.1f} mV")
print(f"DIBL of barrier height alone: {top_dibl*1e3:.2f} mV/V")
for temp in (300.0, 77.0):
    print(f"[{temp:.0f} K] constant-current DIBL at room-temperature potentials: {1e3/gain_dd[temp]:.2f} mV/V; "
          f"gain: {gain_dd[temp]:.2f}")
print(f"Electron mass for tunnelling: {MASS/sc.m_e:.2f} m_e")
print(f"Tunnelling energy w: {w_top*1e3:.2f} meV; crossover: {crossover:.1f} K")
print(f"[4.2 K] swing with tunnelling, fixed w and constant n: {swing_cold*1e3:.2f} mV/decade")
print(f"[4.2 K] swing without tunnelling: "
      f"{N_IDEAL*phi_cold*np.log(10)*1e3:.2f} mV/decade")
print(f"[4.2 K] gain with fixed w: {gain_cold:.3f}")
print(f"Relative change of w with drain voltage: {w_log_slope:.3f} per V")
print(f"[4.2 K] gain with drain-dependent w, height and w slopes from different barriers: {gain_cold_var:.2f}")
print(f"Drain leakage: {LEAK*1e12:.0f} pA, e-fold {LEAK_FOLD:.2f} V, "
      f"conductance {leak_conductance*1e12:.1f} pS")
gm300 = I_BIAS / (N_IDEAL * phi300)
print(f"[300 K] gain with leakage: {gm300/(DIBL*gm300+leak_conductance):.3f}")
print(f"Mobility: {MOBILITY*1e4:.0f} cm2/Vs; oxide thickness: {OXIDE*1e9:.1f} nm")
print(f"Mobile-charge/oxide capacitance, overestimated with source quasi-Fermi level: {charge_ratio(300.0)*100:.2f} % at 300 K, "
      f"{charge_ratio(77.0)*100:.2f} % at 77 K")
print("finished without a failed check")
```

Running it gives:

```
DIBL coefficient: 50.0 mV/V; ideality n: 1.30
Drain current: 100 nA; width: 1.0 um
Drain voltage: 0.50 V
Limiting gain 1/DIBL: 20.00 = 26.02 dB
[300 K] thermal voltage: 25.852 mV
[300 K] gm: 2.976 uS; gds: 0.1488 uS
[300 K] gain at bias: 20.0000
[300 K] gain at VDS = 0.1 V: 12.86
[300 K] VDS for 10% loss: 141.1 mV; 1% loss: 203.0 mV
[77 K] thermal voltage: 6.635 mV
[77 K] gm: 11.593 uS; gds: 0.5796 uS
[77 K] gain at bias: 20.0000
[77 K] gain at VDS = 0.1 V: 20.00
[77 K] VDS for 10% loss: 36.2 mV; 1% loss: 52.1 mV
Largest relative gap, quadrature vs gain formula: 5.3e-06
Saturated gains, n = 1.0 to 1.8, 4.2 to 300 K: 20.0000 to 20.0000
Two-point DIBL read at 0.05 V and 1.00 V, 300 K: 55.52 mV/V
Excess over true DIBL: 5.52 mV/V
Gain if the two-point reading itself is 50 mV/V, for DIBL independent of drain voltage: 22.48
Barrier model: decay length 10.0 nm, source rise 0.40 V
Channel length giving 50 mV/V at 300 K: 63.5 nm
Barrier-top potential above long-channel value: 49.9 mV
DIBL of barrier height alone: 39.52 mV/V
[300 K] constant-current DIBL at room-temperature potentials: 50.00 mV/V; gain: 20.00
[77 K] constant-current DIBL at room-temperature potentials: 42.34 mV/V; gain: 23.62
Electron mass for tunnelling: 0.19 m_e
Tunnelling energy w: 2.25 meV; crossover: 26.1 K
[4.2 K] swing with tunnelling, fixed w and constant n: 6.74 mV/decade
[4.2 K] swing without tunnelling: 1.08 mV/decade
[4.2 K] gain with fixed w: 20.000
Relative change of w with drain voltage: 0.277 per V
[4.2 K] gain with drain-dependent w, height and w slopes from different barriers: 16.54
Drain leakage: 10 pA, e-fold 0.15 V, conductance 66.7 pS
[300 K] gain with leakage: 19.991
Mobility: 200 cm2/Vs; oxide thickness: 1.5 nm
Mobile-charge/oxide capacitance, overestimated with source quasi-Fermi level: 0.56 % at 300 K, 4.44 % at 77 K
finished without a failed check
```
